# Schwinger's Correction, Its Ratio to Dirac Exchange, and the Z^(5/3) Term: a numerical check

```python
# Result under test (Hartree atomic units, neutral nonrelativistic atom, large Z):
#   E = -c7 Z^(7/3) + Z^2/2 - (cD + cS) Z^(5/3),   cS = (2/9) cD,
#   cD = (4/pi^2) b0 I, I = int phi^2 dx, c7 = 3B/(7 b0), B = -phi'(0),
# phi: Thomas-Fermi function, r = b0 Z^(-1/3) x, V = -Z phi/r, p = sqrt(2(mu-V)).
# Omega = sum (eps-mu) theta(mu-eps) = Omega0 + Z^2/2 + Omega2 + oscillation,
#   Omega0 = -int p^5/(15 pi^2),  Omega2 = int_{r>0} p lap(V)/(24 pi^2).
# Scaled quantities use Z=1 (length Z^(-1/3), one-electron energy Z^(4/3)).
import numpy as np
from numpy import pi, sqrt, exp, log
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, toeplitz
from scipy.special import ndtr, sici, spherical_jn
from scipy.optimize import brentq
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
gl = np.polynomial.legendre.leggauss

def kinetic(n, h):      # sinc representation of -(1/2) d^2/dt^2
    k = np.arange(1, n)
    return toeplitz(np.r_[pi**2/6, (-1.0)**k/k**2]/h**2)
def cumulative(n, h):   # sinc representation of the integral from -inf to t_i
    k = np.arange(n)
    return h*(0.5 + sici(pi*(k[:, None]-k[None, :]))[0]/pi)

# hbar^2 term of the diagonal Bloch density: diagonalization of a 1D oscillator, beta=1
def bloch_coefficient(hb, stride):
    h = hb*pi/8; m = 90*stride; x = h*np.arange(-m, m+1)
    V = x**2/2 + x**4/4 + 0.3*x
    e, u = eigh(hb**2*kinetic(len(x), h) + np.diag(V))
    idx = m + stride*np.array([-20, 0, 15, 35])
    C = (u[idx]**2 @ exp(-e))/h
    return x[idx], (C*sqrt(2*pi)*hb*exp(V[idx]) - 1)/hb**2
xs, g1 = bloch_coefficient(0.1, 1); _, g2 = bloch_coefficient(0.05, 2)
gnum = (4*g2-g1)/3
gwk = -(1+3*xs**2)/12 + (xs+xs**3+0.3)**2/24
assert np.max(abs(gnum-gwk)) < 1e-3
print(f"Bloch hbar^2 coefficient at x={xs[3]:.4f}: numeric {gnum[3]:.5f}, formula {gwk[3]:.5f}")

# Thomas-Fermi function: inward integration from the decaying family, then rescaling
gam = (sqrt(73)-7)/2; X0 = 1e6; F = 10.0
sol = solve_ivp(lambda t, y: [exp(t)*y[1], exp(t/2)*y[0]**1.5], [log(X0), -62.0],
                [144/X0**3*(1-F*X0**-gam), 144/X0**4*(-3+F*(3+gam)*X0**-gam)],
                method='DOP853', rtol=1e-12, atol=1e-60, max_step=0.25, dense_output=True)
lam = sol.y[0, -1]**(-1/3); B = -lam**4*sol.y[1, -1]
def tf(x):
    s = sol.sol(log(lam*x)); return lam**3*s[0], lam**4*s[1]
def phi2(x, d=1e-3):    # phi'' by finite difference of phi'
    return (tf(x*exp(d))[1]-tf(x*exp(-d))[1])/(2*d*x)
b0 = (9*pi**2/128)**(1/3)
ht = 0.1; x = exp(np.arange(-58, log(3e4), ht)); r = b0*x
ph, dph = tf(x); dv = 4*pi*r**3*ht
p = sqrt(2*ph/r); n = p**3/(3*pi**2); lap = -phi2(x)/(b0**2*r)
Cm = cumulative(len(x), ht); q = n*4*pi*r**3
rVH = Cm@q + r*(Cm.T@(q/r))
assert np.max(abs(rVH-(1-ph))) < 1e-7          # Hartree potential of n reproduces V
c7 = 3*B/(7*b0)
Efun = np.sum(dv*(p**5/(10*pi**2) - n/r + 0.5*n*rVH/r))
assert abs(Efun+c7) < 1e-7
def functional(eta):    # Omega0 and Omega0 - field energy for a deformed potential
    g = x*exp(-x); f = ph*(1+eta*g); df = dph*(1+eta*g) + ph*eta*(1-x)*exp(-x)
    om = -np.sum(dv*(2*f/r)**2.5)/(15*pi**2)
    return np.array([om, om - 0.5*np.sum(df**2*x)*ht/b0])
om0, E0 = functional(0.0); slope = (functional(1e-3)-functional(-1e-3))/2e-3
assert abs(E0+c7) < 1e-8 and abs(slope[1]) < 1e-5*abs(slope[0])
print(f"b0 = {b0:.6f} bohr Z^(-1/3), B = {B:.7f}")
print(f"c7 = {c7:.6f} Ha, Omega0/Z^(7/3) = {om0:.6f} Ha")
print(f"slopes under deformation: Omega0 {slope[0]:.5f}, E[V] {slope[1]:.1e} Ha Z^(7/3)")

# Dirac constant from the uniform-gas density matrix (p=1)
u16, w16 = gl(16); y = (pi*(np.arange(400)[:, None]+0.5+0.5*u16)); Y = 400*pi
J = np.sum(0.5*pi*w16*spherical_jn(1, y)**2/y) + 1/(4*Y**2)
ex = -0.25*9*(1/(3*pi**2))**2*4*pi*J
assert abs(ex*4*pi**3+1) < 1e-7
print(f"int j1^2/y dy = {J:.8f}; e_x/p^4 = {ex:.8f}, -1/(4 pi^3) = {-1/(4*pi**3):.8f}")
I2 = np.sum(ph**2*x)*ht
cD = 4/pi**2*b0*I2; cS = 2*cD/9; c5 = cD+cS
cDq = -ex*np.sum(dv*(3*pi**2*n)**(4/3)); cSq = -np.sum(dv*p*lap)/(24*pi**2)
assert abs(cDq/cD-1) < 1e-6 and abs(cSq/cDq-2/9) < 1e-6
print(f"I = int phi^2 dx = {I2:.6f}; int p^4 d3r/Z^(5/3) = {np.sum(dv*p**4):.5f}")
print(f"cD = {cD:.6f} Ha, cS = {cS:.6f} Ha, quadrature ratio cS/cD = {cSq/cDq:.7f}")
print(f"c5 = {c5:.6f} Ha = {c5*EV:.4f} eV")

# local hbar^2 density outside a sphere versus volume plus surface term
xa = 0.01; ed = np.linspace(log(xa), log(3e4), 61); dt = ed[1]-ed[0]
xx = exp((ed[:-1, None]+dt/2*(1+u16)).ravel()); ww = np.tile(dt/2*w16, 60)
f, df = tf(xx); rr = b0*xx; pp = sqrt(2*f/rr); ll = -phi2(xx)/(b0**2*rr)
dV = (f-xx*df)/rr**2; vol = 4*pi*rr**3*ww
local = np.sum(vol*(pp*ll/(12*pi**2) - dV**2/(24*pi**2*pp)))
def surface(xa):
    f, df = tf(xa); return (f-xa*df)*sqrt(2*f/(b0*xa))/(6*pi)
bulk = np.sum(vol*pp*ll)/(24*pi**2)
assert abs(local-(bulk-surface(xa))) < 1e-6
print(f"x_a=0.01: local {local:.6f}, volume {bulk:.6f}, surface {surface(xa):.6f} Ha Z^(5/3)")
for xa in (1e-2, 1e-3):
    D = surface(xa) - sqrt(2*(1-B*xa)/(b0*xa))/(6*pi)
    assert abs(D) < 0.2*xa**2
    print(f"x_a={xa:g}: surface TF - Coulomb = {D:.3e} Ha Z^(5/3)")

# Coulomb sum, sharp chemical potential
for nu in (3.0, 7.31, 22.86):
    k = np.arange(1, int(nu)+1); th = nu-int(nu)
    cf = -2*nu/3+0.5+(th*th-th+1/6)/nu-(th**3-1.5*th*th+th/2)/(3*nu*nu)
    assert abs(np.sum(k*k/nu**2-1)-cf) < 1e-12
# smoothing: mu = -m Z^(4/3), ln(m) normal with median m0 and width s
m0, s = 0.4, 0.5
def put(e):
    d = log(e/m0)/s; return e*ndtr(d)-m0*exp(s*s/2)*ndtr(d-s)
un, wn = gl(140)
def moment(v, k):       # average of (v-m)_+^k
    top = np.clip(log(v/m0)/s, -9, 9)[:, None]; L = sqrt(top+9)
    u = L*(1+un)/2; yy = top-u*u
    base = np.clip(v[:, None]-m0*exp(s*yy), 0, None)**k
    return np.sum(L/2*wn*2*u*base*exp(-yy*yy/2), axis=1)/sqrt(2*pi)
Z = 8000.0; k = np.arange(1, 4001.0)
omq = -Z**(4/3)*np.sum(2*k*k*put(Z**(2/3)/(2*k*k)))
omc = -Z**(7/3)*np.sum(dv*2**2.5*moment(1/r, 2.5))/(15*pi**2)
resC = (omq-omc-Z*Z/2)/Z**(5/3)
assert abs(resC) < 1e-5
print(f"smoothing m0={m0}, s={s}; Coulomb Z=8000 smooth remainder {resC:.1e} Ha Z^(5/3)")

# radial solver, r = exp(t), u = sqrt(r) chi; W = r V
def grid(Z, kmax, rmax):
    h = pi/kmax; t = np.arange(log(0.125/Z)-23, log(rmax), h)
    return h, exp(t), kinetic(len(t), h)
def radial(Z, l, r, T, W, nst=None):
    la = l+0.5; i0 = np.searchsorted(r, la*la/(2*Z)*exp(-11/la-1)*0.999)
    rs = r[i0:]; sg = -Z*Z/(l+1)**2
    M = T[i0:, i0:]+np.diag(la*la/2+rs*W[i0:]-sg*rs*rs)
    if nst is None:
        w = eigh(np.diag(rs*rs), M, eigvals_only=True)
        return sg+1/w[w > -1/sg][::-1]
    w, v = eigh(np.diag(rs*rs), M, subset_by_index=[len(rs)-nst, len(rs)-1])
    d = (rs[:, None]*v)**2; d /= d.sum(0); out = np.zeros(len(r)); out[i0:] = d.sum(1)
    return sg+1/w, out
h, rg, T = grid(50.0, 30, 40)
for l in (0, 1, 3):
    e = radial(50.0, l, rg, T, -50.0+0*rg)[:4]
    assert np.max(abs(e/(-1250.0/(l+1+np.arange(4.0))**2)-1)) < 1e-8
def spectrum(Z, fac=1.0):
    h, rg, T = grid(Z, fac*(2*Z**(1/3)+8), 40)
    W = -Z*tf(rg*Z**(1/3)/b0)[0]; E = []; G = []; l = 0
    while True:
        e = radial(Z, l, rg, T, W)
        if len(e) == 0: return np.array(E), np.array(G)
        E += list(e); G += [4*l+2]*len(e); l += 1
sm0 = -np.sum(dv*2**2.5*moment(ph/r, 2.5))/(15*pi**2)
sm2 = np.sum(dv*sqrt(2)*moment(ph/r, 0.5)*lap)/(24*pi**2)
print(f"smoothed Omega0 {sm0:.6f} Ha Z^(7/3), predicted Omega2 {sm2:.6f} Ha Z^(5/3)")
def sharp(Z, E, G): return (G@E-om0*Z**(7/3)-Z*Z/2)/Z**(5/3)
errs = []
for Z in (1000.0, 8000.0):
    E, G = spectrum(Z)
    c = (-Z**(4/3)*(G@put(-E/Z**(4/3)))-sm0*Z**(7/3)-Z*Z/2)/Z**(5/3)
    errs.append(abs(c/sm2-1)); sh = sharp(Z, E, G)
    assert abs(sh+cS)*Z**(1/3) < 0.15
    if Z == 1000.0: assert abs(sharp(Z, *spectrum(Z, 1.25))-sh) < 1e-4
    print(f"Z={Z:.0f}: smoothed {c:.6f}, sharp mu=0 {sh:.6f} Ha Z^(5/3), states {G.sum()}")
assert errs[1] < 0.03 and errs[1] < max(0.6*errs[0], 2e-3)
print(f"relative error of smoothed test: {errs[0]:.2e}, {errs[1]:.2e}")
xc = brentq(lambda z: tf(z)[0]+z*tf(z)[1], 1, 4); l0 = sqrt(2*b0*xc*tf(xc)[0])
print(f"circular orbit x0 = {xc:.4f}, lambda0 = {l0:.5f} Z^(1/3)")
zs = 16+np.arange(8)/(8*l0)
sh = np.array([sharp(z**3, *spectrum(z**3)) for z in zs])
assert np.max(abs(sh+cS)*zs) < 0.15 and abs(sh.mean()/cS+1) < 0.05
print(f"Z^(1/3)={zs[0]:.2f}..{zs[-1]:.2f}: mean {sh.mean():.6f} Ha Z^(5/3), /cD = {-sh.mean()/cD:.4f}")
print(f"largest deviation there {np.max(abs(sh+cS)*zs):.4f} Ha Z^(4/3); 2/9 = {2/9:.4f}")

# self-consistent exchange-only LDA, closed subshells
def xlda(Z, shells):
    h, rg, T = grid(Z, 26, 30); C = cumulative(len(rg), h)
    Ws = (Z-1)*(1-tf(rg*Z**(1/3)/b0)[0]); X = []; R = []
    for it in range(80):
        q = np.zeros(len(rg)); band = 0.0
        for l, ns in enumerate(shells):
            e, d = radial(Z, l, rg, T, Ws-Z, ns)
            band += (4*l+2)*e.sum(); q += (4*l+2)*d/h
        n13 = (q/(4*pi*rg**3))**(1/3); WH = C@q+rg*(C.T@(q/rg))
        res = WH-rg*(3/pi)**(1/3)*n13-Ws
        Ex = -0.75*(3/pi)**(1/3)*h*np.sum(q*n13)
        E = band+h*np.sum(q*(0.5*WH-Ws)/rg)+Ex
        K = band-h*np.sum(q*(Ws-Z)/rg)
        if h*np.sum(q*abs(res)/rg) < 1e-6: break
        X = (X+[Ws])[-8:]; R = (R+[res])[-8:]; new = Ws+0.3*res
        if it > 1:
            dX = np.diff(X, axis=0).T; dR = np.diff(R, axis=0).T
            new -= (dX+0.3*dR)@np.linalg.lstsq(dR, res, rcond=1e-10)[0]
        Ws = new
    return E, K, Ex
for name, Z, shells in (('Kr', 36., (4, 3, 1)), ('Xe', 54., (5, 4, 2)), ('Hg', 80., (6, 4, 3, 1))):
    E, K, Ex = xlda(Z, shells)
    t7, t6, tD, tS = -c7*Z**(7/3), Z*Z/2, -cD*Z**(5/3), -cS*Z**(5/3)
    tot = t7+t6+tD+tS
    assert abs(E+K) < 1e-2                  # virial theorem
    assert abs(E-tot) < 0.15*abs(tS)
    print(f"{name} Z={Z:.0f}: Z^(7/3) = {Z**(7/3):.2f}, Z^(5/3) = {Z**(5/3):.3f}")
    print(f"  TF {t7:.2f}, Scott {t6:.2f}, Dirac {tD:.2f}, Schwinger {tS:.2f} Ha")
    print(f"  expansion {tot:.2f} Ha, x-only LDA {E:.3f} Ha, E+T {E+K:.1e} Ha")
    print(f"  LDA-expansion {E-tot:.2f} Ha, without Schwinger {E-tot+tS:.2f} Ha, SCF Ex {Ex:.2f} Ha")
    if name == 'Xe':
        print(f"  expansion {tot*EV/1e3:.3f} keV, Schwinger {tS*EV/1e3:.3f} keV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Bloch hbar^2 coefficient at x=1.3744: numeric 0.20442, formula 0.20442
b0 = 0.885341 bohr Z^(-1/3), B = 1.5880710
c7 = 0.768745 Ha, Omega0/Z^(7/3) = -0.512497 Ha
slopes under deformation: Omega0 -0.16500, E[V] -1.4e-09 Ha Z^(7/3)
int j1^2/y dy = 0.25000000; e_x/p^4 = -0.00806288, -1/(4 pi^3) = -0.00806288
I = int phi^2 dx = 0.615435; int p^4 d3r/Z^(5/3) = 27.38814
cD = 0.220827 Ha, cS = 0.049073 Ha, quadrature ratio cS/cD = 0.2222222
c5 = 0.269900 Ha = 7.3444 eV
x_a=0.01: local -0.839310, volume -0.048287, surface 0.791023 Ha Z^(5/3)
x_a=0.01: surface TF - Coulomb = 1.256e-05 Ha Z^(5/3)
x_a=0.001: surface TF - Coulomb = 1.321e-07 Ha Z^(5/3)
smoothing m0=0.4, s=0.5; Coulomb Z=8000 smooth remainder -9.5e-11 Ha Z^(5/3)
smoothed Omega0 -0.385609 Ha Z^(7/3), predicted Omega2 -0.030178 Ha Z^(5/3)
Z=1000: smoothed -0.030467, sharp mu=0 -0.049229 Ha Z^(5/3), states 1004
Z=8000: smoothed -0.030262, sharp mu=0 -0.050448 Ha Z^(5/3), states 8030
relative error of smoothed test: 9.59e-03, 2.80e-03
circular orbit x0 = 2.1040, lambda0 = 0.92799 Z^(1/3)
Z^(1/3)=16.00..16.94: mean -0.049251 Ha Z^(5/3), /cD = 0.2230
largest deviation there 0.0439 Ha Z^(4/3); 2/9 = 0.2222
Kr Z=36: Z^(7/3) = 4279.30, Z^(5/3) = 392.498
  TF -3289.69, Scott 648.00, Dirac -86.67, Schwinger -19.26 Ha
  expansion -2747.62 Ha, x-only LDA -2746.866 Ha, E+T -1.1e-07 Ha
  LDA-expansion 0.76 Ha, without Schwinger -18.50 Ha, SCF Ex -88.48 Ha
Xe Z=54: Z^(7/3) = 11021.79, Z^(5/3) = 771.477
  TF -8472.95, Scott 1458.00, Dirac -170.36, Schwinger -37.86 Ha
  expansion -7223.17 Ha, x-only LDA -7223.657 Ha, E+T 4.0e-07 Ha
  LDA-expansion -0.49 Ha, without Schwinger -38.35 Ha, SCF Ex -170.45 Ha
  expansion -196.552 keV, Schwinger -1.030 keV
Hg Z=80: Z^(7/3) = 27576.76, Z^(5/3) = 1485.308
  TF -21199.50, Scott 3200.00, Dirac -328.00, Schwinger -72.89 Ha
  expansion -18400.39 Ha, x-only LDA -18395.920 Ha, E+T -7.9e-07 Ha
  LDA-expansion 4.47 Ha, without Schwinger -68.42 Ha, SCF Ex -331.88 Ha
ALL CHECKS PASSED
```
